# Why the methyl torsion in methylboron difluoride is sixfold: a numerical check

```python
"""
Result under test: for a rigid C3v methyl top on a planar C2v BF2 frame
(CH3BF2) the torsional energy V(alpha) contains only harmonics 6, 12, ...
so V = const + (V6/2)(1 - cos 6 alpha) + ..., with no threefold term.

alpha : angle about the C-B axis (z) from the BF2 plane (xz) to a C-H bond
V3    : V(60 deg) - V(0);   V6 : V(30 deg) - V(0)
tilt  : rotation of the three hydrogens about carbon, towards x or y
Energies are in hartree and lengths in bohr unless a name says otherwise.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from pyscf import gto, scf, mp, lib

lib.num_threads(1)
BOHR_A = sc.physical_constants["Bohr radius"][0] * 1e10
HARTREE_J = sc.physical_constants["Hartree energy"][0]
HARTREE_CM = sc.physical_constants[
    "hartree-inverse meter relationship"][0] / 100
AMU = sc.atomic_mass / sc.m_e

# Round geometry parameters (angstrom, degrees)
r_cb, r_bf, r_ch, r_bh = 1.56, 1.31, 1.09, 1.20
ang_fbf, ang_hcb = 116.0, 111.0
half = np.radians(ang_fbf / 2)
rho_h = r_ch * np.sin(np.radians(ang_hcb)) / BOHR_A
z_h = r_ch * np.cos(np.radians(ang_hcb)) / BOHR_A
rho_f = r_bf * np.sin(half) / BOHR_A
z_f = (r_cb + r_bf * np.cos(half)) / BOHR_A


def coordinates(alpha_deg, tilt=0.0, tilt_axis=0, second="F"):
    """Order of atoms: C, B, first F, second F (or H), three methyl H."""
    phi = np.radians(alpha_deg) + 2 * np.pi * np.arange(3) / 3
    top = np.column_stack([rho_h * np.cos(phi), rho_h * np.sin(phi),
                           np.full(3, z_h)])
    side, axial = top[:, tilt_axis].copy(), top[:, 2].copy()
    top[:, tilt_axis] = side * np.cos(tilt) + axial * np.sin(tilt)
    top[:, 2] = -side * np.sin(tilt) + axial * np.cos(tilt)
    r2 = (r_bf if second == "F" else r_bh) / BOHR_A
    frame = np.array([[0, 0, 0], [0, 0, r_cb / BOHR_A],
                      [rho_f, 0, z_f],
                      [-r2 * np.sin(half), 0,
                       r_cb / BOHR_A + r2 * np.cos(half)]])
    return np.vstack([frame, top])


def hartree_fock(alpha_deg, tilt=0.0, tilt_axis=0, second="F"):
    xyz = coordinates(alpha_deg, tilt, tilt_axis, second)
    names = ["C", "B", "F", second, "H", "H", "H"]
    mol = gto.M(atom=[(s, tuple(p)) for s, p in zip(names, xyz)],
                unit="Bohr", basis="6-31g*", verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-11
    mf.conv_tol_grad = 1e-7
    mf.kernel()
    assert mf.converged
    return mf


# Rigid torsional energies, including general angles
runs = {a: hartree_fock(a) for a in (0, 10, 30, 60, 70)}
energy = {a: mf.e_tot for a, mf in runs.items()}
V3 = energy[60] - energy[0]
V6 = energy[30] - energy[0]
general_gap = energy[70] - energy[10]
rise_10 = energy[10] - energy[0]
law_10 = V6 / 2 * (1 - np.cos(np.radians(60)))
assert abs(V3) < 1e-8 and abs(general_gap) < 1e-8
assert abs(V6) > 1e-7
# Higher harmonics are neglected in the law, hence the 5 percent margin
assert abs(rise_10 - law_10) < 0.05 * abs(V6)

# The same symmetry with electron correlation
e_mp2 = {a: mp.MP2(runs[a]).run().e_tot for a in (0, 30, 60)}
V3_mp2 = e_mp2[60] - e_mp2[0]
V6_mp2 = e_mp2[30] - e_mp2[0]
assert abs(V3_mp2) < 1e-7

# Control: one fluorine replaced by hydrogen removes the twofold symmetry
V3_control = (hartree_fock(60, second="H").e_tot
              - hartree_fock(0, second="H").e_tot)
assert abs(V3_control) > 1e-5

# A non-additive energy on the full circle, all harmonics resolved
n_grid = 72
hopping_energy = []
for a in 360 * np.arange(n_grid) / n_grid:
    xyz = coordinates(a)
    dist = np.linalg.norm(xyz[:, None] - xyz[None], axis=2)
    hop = -np.exp(-dist / 2)
    np.fill_diagonal(hop, 0)
    hopping_energy.append(np.linalg.eigvalsh(hop)[0])
harmonic = np.abs(np.fft.rfft(hopping_energy)) / n_grid
forbidden = max(harmonic[m] for m in range(1, 37) if m % 6)
assert harmonic[6] > 1e3 * forbidden

# H-F nuclear repulsion: Fourier coefficients against direct sums
P = (z_h - z_f)**2 + rho_h**2 + rho_f**2
Q = 2 * rho_h * rho_f


def pair_coefficient(m):
    return quad(lambda p: 9 / np.sqrt(P - Q * np.cos(p)) * np.cos(m * p),
                0, np.pi, epsabs=1e-13, epsrel=1e-12, limit=200)[0] / np.pi


f3, f6, f9 = (pair_coefficient(m) for m in (3, 6, 9))


def one_fluorine(alpha_deg, index):
    xyz = coordinates(alpha_deg)
    return np.sum(9 / np.linalg.norm(xyz[4:] - xyz[index], axis=1))


step_f1 = one_fluorine(60, 2) - one_fluorine(0, 2)
step_f2 = one_fluorine(60, 3) - one_fluorine(0, 3)
nuclear_V6 = runs[30].mol.energy_nuc() - runs[0].mol.energy_nuc()
assert abs(step_f1 + 12 * (f3 + f9)) < 1e-10
assert abs(step_f1 + step_f2) < 1e-11
assert abs(nuclear_V6 + 24 * f6) < 1e-10
eta = np.arccosh(P / Q)
decay_estimate = np.exp(-3 * eta) / np.sqrt(2)
assert abs(f6 / f3 / decay_estimate - 1) < 0.05  # large-m estimate

# Relaxation along the methyl tilt
tilt = np.radians(2.0)


def tilt_response(alpha_deg, axis):
    plus = hartree_fock(alpha_deg, tilt, axis).e_tot
    minus = hartree_fock(alpha_deg, -tilt, axis).e_tot
    slope = (plus - minus) / (2 * tilt)
    stiffness = (plus + minus - 2 * energy[alpha_deg]) / tilt**2
    assert stiffness > 0
    return slope, stiffness, -slope**2 / (2 * stiffness), minus


g_x, k_x, relax_0, minus_0 = tilt_response(0, 0)
g_y, k_y, relax_30, _ = tilt_response(30, 1)
tilt_reversal_gap = hartree_fock(60, tilt, 0).e_tot - minus_0
assert abs(tilt_reversal_gap) < 1e-8
V6_tilt = V6 + relax_30 - relax_0

# Internal rotation constant; reduced inertia tested by atomic velocities
mass = runs[0].mol.atom_mass_list(isotope_avg=True) * AMU
I_top = 3 * mass[4] * rho_h**2
I_frame = 2 * mass[2] * rho_f**2
I_red = I_top * I_frame / (I_top + I_frame)
xyz0 = coordinates(0)


def twice_kinetic(frame_speed):
    speed = np.array([frame_speed] * 4 + [frame_speed + 1] * 3)
    omega = np.column_stack([np.zeros(7), np.zeros(7), speed])
    return np.sum(mass * np.sum(np.cross(omega, xyz0)**2, axis=1))


least = minimize_scalar(twice_kinetic).fun
assert abs(least / I_red - 1) < 1e-8
F_cm = HARTREE_CM / (2 * I_red)
V6_cm = V6 * HARTREE_CM

# Torsional levels from the full Hamiltonian in a plane-wave basis
m_values = np.arange(-20, 21)
grid = 2 * np.pi * np.arange(120) / 120
waves = np.exp(1j * np.outer(grid, m_values)) / np.sqrt(120)
potential = V6_cm / 2 * (1 - np.cos(6 * grid))
H = np.diag(F_cm * m_values**2) + waves.conj().T @ (potential[:, None] * waves)
levels = np.linalg.eigvalsh(H)
splitting = levels[6] - levels[5]
assert abs(splitting / (abs(V6_cm) / 2) - 1) < 0.01
kT_cm = sc.k * 298.15 / HARTREE_J * HARTREE_CM

u = 1e6
print("GEOMETRY (round inputs)")
print(f"C-B, B-F, C-H lengths: {r_cb}, {r_bf}, {r_ch} angstrom")
print(f"F-B-F, H-C-B angles: {ang_fbf}, {ang_hcb} deg")
print(f"B-H length in control CH3BHF: {r_bh} angstrom")
print("RIGID TORSION, HF/6-31G(d)")
print(f"E(0 deg) = {energy[0]:.8f} hartree")
for a in (10, 30, 60, 70):
    print(f"E({a} deg) - E(0) = {(energy[a]-energy[0])*u:.4f} microhartree")
print(f"V3 residue = {V3:.1e} hartree")
print(f"E(70 deg) - E(10 deg) = {general_gap:.1e} hartree")
print(f"V6 = {V6*u:.3f} microhartree = {V6_cm:.3f} cm^-1")
print(f"sixfold law at 10 deg = {law_10*u:.4f} microhartree")
print(f"control CH3BHF: V3 = {V3_control*u:.2f} microhartree")
print("HOPPING-MATRIX ENERGY, full circle")
print(f"harmonic 6 amplitude = {harmonic[6]:.2e} hartree")
print(f"largest forbidden harmonic = {forbidden:.1e} hartree")
print("H-F NUCLEAR REPULSION ONLY")
print(f"P = {P:.4f} bohr^2, Q = {Q:.4f} bohr^2, eta = {eta:.4f}")
print(f"f3 = {f3*u:.3f} microhartree, f6 = {f6*u:.5f} microhartree")
print(f"f6/f3 = {f6/f3:.3e}, large-m estimate = {decay_estimate:.3e}")
print(f"60-deg step from first F = {step_f1*u:.2f} microhartree")
print(f"60-deg step from second F = {step_f2*u:.2f} microhartree")
print(f"nuclear part of V6 = {nuclear_V6*u:.3f} microhartree")
print("EFFECTS OUTSIDE THE RIGID HF MODEL")
print(f"MP2 V6 = {V6_mp2*u:.3f} microhartree")
print(f"MP2 V3 residue = {V3_mp2:.1e} hartree")
print(f"tilt slope at 0 deg (x) = {g_x:.6f} hartree/rad")
print(f"tilt stiffness at 0 deg (x) = {k_x:.5f} hartree/rad^2")
print(f"tilt slope at 30 deg (y) = {g_y:.6f} hartree/rad")
print(f"tilt stiffness at 30 deg (y) = {k_y:.5f} hartree/rad^2")
print(f"tilt relaxation at 0 deg = {relax_0*u:.3f} microhartree")
print(f"tilt relaxation at 30 deg = {relax_30*u:.3f} microhartree")
print(f"V6 with tilt relaxation = {V6_tilt*u:.3f} microhartree")
print(f"tilt reversal residue = {tilt_reversal_gap:.1e} hartree")
print("INTERNAL ROTATION, rigid HF potential")
print(f"I_top = {I_top:.1f} m_e bohr^2")
print(f"I_frame = {I_frame:.1f} m_e bohr^2")
print(f"I_r = {I_red:.1f} m_e bohr^2")
print(f"F = {F_cm:.4f} cm^-1")
print(f"lowest level above V(0) = {levels[0]:.4f} cm^-1")
print(f"m = +-3 levels = {levels[5]:.4f}, {levels[6]:.4f} cm^-1")
print(f"their splitting = {splitting:.4f} cm^-1")
print(f"first-order |V6|/2 = {abs(V6_cm)/2:.4f} cm^-1")
print(f"thermal energy at 298.15 K = {kT_cm:.2f} cm^-1")
print("all good")
```

It prints:

```
GEOMETRY (round inputs)
C-B, B-F, C-H lengths: 1.56, 1.31, 1.09 angstrom
F-B-F, H-C-B angles: 116.0, 111.0 deg
B-H length in control CH3BHF: 1.2 angstrom
RIGID TORSION, HF/6-31G(d)
E(0 deg) = -263.31333353 hartree
E(10 deg) - E(0) = 0.2373 microhartree
E(30 deg) - E(0) = 0.9491 microhartree
E(60 deg) - E(0) = -0.0000 microhartree
E(70 deg) - E(0) = 0.2373 microhartree
V3 residue = -3.4e-13 hartree
E(70 deg) - E(10 deg) = -4.5e-13 hartree
V6 = 0.949 microhartree = 0.208 cm^-1
sixfold law at 10 deg = 0.2373 microhartree
control CH3BHF: V3 = 527.08 microhartree
HOPPING-MATRIX ENERGY, full circle
harmonic 6 amplitude = 2.24e-07 hartree
largest forbidden harmonic = 8.4e-17 hartree
H-F NUCLEAR REPULSION ONLY
P = 33.0850 bohr^2, Q = 8.0742 bohr^2, eta = 2.0883
f3 = 943.358 microhartree, f6 = 1.29561 microhartree
f6/f3 = 1.373e-03, large-m estimate = 1.345e-03
60-deg step from first F = -11320.32 microhartree
60-deg step from second F = 11320.32 microhartree
nuclear part of V6 = -31.095 microhartree
EFFECTS OUTSIDE THE RIGID HF MODEL
MP2 V6 = 1.316 microhartree
MP2 V3 residue = -3.4e-13 hartree
tilt slope at 0 deg (x) = -0.004000 hartree/rad
tilt stiffness at 0 deg (x) = 0.20109 hartree/rad^2
tilt slope at 30 deg (y) = -0.003965 hartree/rad
tilt stiffness at 30 deg (y) = 0.16573 hartree/rad^2
tilt relaxation at 0 deg = -39.790 microhartree
tilt relaxation at 30 deg = -47.425 microhartree
V6 with tilt relaxation = -6.686 microhartree
tilt reversal residue = 1.1e-13 hartree
INTERNAL ROTATION, rigid HF potential
I_top = 20384.3 m_e bohr^2
I_frame = 305273.1 m_e bohr^2
I_r = 19108.4 m_e bohr^2
F = 5.7429 cm^-1
lowest level above V(0) = 0.1041 cm^-1
m = +-3 levels = 51.7381, 51.8423 cm^-1
their splitting = 0.1042 cm^-1
first-order |V6|/2 = 0.1042 cm^-1
thermal energy at 298.15 K = 207.22 cm^-1
all good
```
